# Charge needed to switch a linear-drift memristor: verification in Python

```python
"""Charge for full switching of a linear-drift memristor.

Result under test: Q_D = D**2 / (mu * R_on), for any drive waveform that
keeps the state inside its limits, and for any R_off.
D     film thickness (m)          mu    dopant mobility (m^2/(V s))
R_on  resistance, fully doped     R_off resistance, fully undoped (ohm)
x     doped width divided by D    flux  time integral of voltage (V s)
The simulation obtains the field from the voltage divider and the doped
width, and accumulates the terminal charge separately.
"""
import numpy as np
from scipy.integrate import solve_ivp

X_START = 1e-6  # voltage/width is undefined at zero width


def simulate(device, drive, x_start=X_START, x_end=1.0, window=None):
    """Return time, net charge, gross charge and flux at first x = x_end."""
    D, mu, R_on, R_off = device

    def rates(t, state):
        width = state[0] * D
        r_doped = R_on * width / D
        # The solver may probe slightly past the film edge.
        r_undoped = R_off * max(D - width, 0.0) / D
        r_total = r_doped + r_undoped
        voltage = drive(t, r_total)
        current = voltage / r_total
        field = voltage * (r_doped / r_total) / width
        velocity = mu * field
        if window is not None:
            velocity *= window(state[0])
        return [velocity / D, current * 1e6, abs(current) * 1e6, voltage]

    def arrival(t, state):
        return state[0] - x_end

    arrival.terminal = True
    arrival.direction = 1
    run = solve_ivp(rates, (0.0, 20.0), [x_start, 0.0, 0.0, 0.0],
                    events=arrival, rtol=1e-9, atol=1e-12, max_step=5e-3)
    assert run.success and len(run.t_events[0]) == 1
    final = run.y_events[0][0]
    return run.t_events[0][0], final[1] * 1e-6, final[2] * 1e-6, final[3]


def full_charge(device):
    D, mu, R_on, _ = device
    return D**2 / (mu * R_on)


def full_flux(device):
    return full_charge(device) * (device[2] + device[3]) / 2


def close(a, b, relative):
    return abs(a - b) <= relative * abs(b)


I0 = 1e-4   # constant current, A
V0 = 1.0    # constant voltage, V
V_MEAN, V_AMP, PERIOD = 0.5, 1.0, 0.2


def constant_current(t, resistance):
    return I0 * resistance


def constant_voltage(t, resistance):
    return V0


def oscillating_voltage(t, resistance):
    return V_MEAN + V_AMP * np.sin(2 * np.pi * t / PERIOD)


device = (10e-9, 1e-14, 100.0, 16e3)
D, mu, R_on, R_off = device
Q_D = full_charge(device)
flux_D = full_flux(device)

# Three waveforms; the nonzero starting width costs about 1e-6 in charge.
run_i = simulate(device, constant_current)
run_v = simulate(device, constant_voltage)
run_osc = simulate(device, oscillating_voltage)
for run in (run_i, run_v, run_osc):
    assert close(run[1], 1e-4, 3e-6)
    assert close(run[1], Q_D, 3e-6)
    assert close(run[3], flux_D, 2e-5)
assert run_osc[2] > 1.1 * run_osc[1]  # the current really reverses

# Hand calculation at constant current against the simulated time.
field_hand = R_on * I0 / D
velocity_hand = mu * field_hand
time_hand = D / velocity_hand
assert close(run_i[0], time_hand, 3e-6)

# Switching time at constant voltage.
time_v = Q_D * (R_on + R_off) / (2 * V0)
assert close(run_v[0], time_v, 2e-5)

# Changing R_off alone alters time and flux but not charge.
device_low = (D, mu, R_on, 1.6e3)
run_low = simulate(device_low, constant_voltage)
assert close(run_low[1], run_v[1], 3e-6)
assert close(run_low[3], full_flux(device_low), 2e-5)
assert run_low[0] < 0.2 * run_v[0]

# Changing D, mu and R_on tests the powers in the formula.
device_new = (20e-9, 3e-14, 250.0, 16e3)
run_new = simulate(device_new, constant_voltage)
assert close(run_new[1], full_charge(device_new), 3e-6)

# A window function changes the required charge.
xa, xb = 0.01, 0.99
run_win = simulate(device, constant_current, xa, xb,
                   window=lambda x: 4 * x * (1 - x))
run_plain = simulate(device, constant_current, xa, xb)
Q_win = Q_D / 4 * np.log(xb * (1 - xa) / (xa * (1 - xb)))
assert close(run_win[1], Q_win, 1e-6)
assert close(run_plain[1], (xb - xa) * Q_D, 1e-6)
assert run_win[1] > 2 * run_plain[1]

print("INPUTS")
print(f"thickness D = {D*1e9:.0f} nm")
print(f"mobility mu = {mu:.0e} m^2/(V s)")
print(f"on-resistance R_on = {R_on:.0f} ohm")
print(f"off-resistance R_off = {R_off:.0f} ohm")
print("FORMULA")
print(f"D^2 = {D**2:.1e} m^2")
print(f"mu*R_on = {mu*R_on:.1e} m^2/C")
print(f"full-switching charge Q_D = {Q_D:.3e} C = {Q_D*1e6:.2f} uC")
print(f"full-switching flux = {flux_D:.4f} V s")
print("CONSTANT CURRENT, BY HAND")
print(f"current = {I0*1e3:.1f} mA")
print(f"field in doped part = {field_hand:.2e} V/m")
print(f"boundary velocity = {velocity_hand:.2e} m/s")
print(f"switching time = {time_hand:.4f} s")
print(f"current times time = {I0*time_hand*1e6:.2f} uC")
print("SIMULATIONS, FULL SWITCHING")
print(f"starting x = {X_START:.0e}")
print(f"constant current: time = {run_i[0]:.4f} s, "
      f"charge = {run_i[1]*1e6:.2f} uC")
print(f"constant voltage = {V0:.1f} V")
print(f"constant voltage: time = {run_v[0]:.4f} s, "
      f"charge = {run_v[1]*1e6:.2f} uC")
print(f"constant voltage: time from formula = {time_v:.4f} s")
print(f"oscillating voltage: mean = {V_MEAN:.1f} V, "
      f"amplitude = {V_AMP:.1f} V, period = {PERIOD:.1f} s")
print(f"oscillating voltage: time = {run_osc[0]:.4f} s, "
      f"net charge = {run_osc[1]*1e6:.2f} uC")
print(f"oscillating voltage: integral of |i| = {run_osc[2]*1e6:.2f} uC")
print(f"oscillating voltage: flux = {run_osc[3]:.4f} V s")
print("OTHER DEVICES, CONSTANT VOLTAGE")
print(f"R_off = {device_low[3]:.0f} ohm, rest unchanged: "
      f"time = {run_low[0]:.4f} s, charge = {run_low[1]*1e6:.2f} uC")
print(f"D = {device_new[0]*1e9:.0f} nm, mu = {device_new[1]:.0e} m^2/(V s), "
      f"R_on = {device_new[2]:.0f} ohm:")
print(f"  simulated charge = {run_new[1]*1e6:.2f} uC, "
      f"formula = {full_charge(device_new)*1e6:.2f} uC")
print(f"WINDOW 4x(1-x), FROM x = {xa:.2f} TO {xb:.2f}")
print(f"charge without window = {run_plain[1]*1e6:.2f} uC")
print(f"charge with window, simulated = {run_win[1]*1e6:.2f} uC")
print(f"charge with window, formula = {Q_win*1e6:.2f} uC")
print("no test failed")
```

It prints:

```
INPUTS
thickness D = 10 nm
mobility mu = 1e-14 m^2/(V s)
on-resistance R_on = 100 ohm
off-resistance R_off = 16000 ohm
FORMULA
D^2 = 1.0e-16 m^2
mu*R_on = 1.0e-12 m^2/C
full-switching charge Q_D = 1.000e-04 C = 100.00 uC
full-switching flux = 0.8050 V s
CONSTANT CURRENT, BY HAND
current = 0.1 mA
field in doped part = 1.00e+06 V/m
boundary velocity = 1.00e-08 m/s
switching time = 1.0000 s
current times time = 100.00 uC
SIMULATIONS, FULL SWITCHING
starting x = 1e-06
constant current: time = 1.0000 s, charge = 100.00 uC
constant voltage = 1.0 V
constant voltage: time = 0.8050 s, charge = 100.00 uC
constant voltage: time from formula = 0.8050 s
oscillating voltage: mean = 0.5 V, amplitude = 1.0 V, period = 0.2 s
oscillating voltage: time = 1.4875 s, net charge = 100.00 uC
oscillating voltage: integral of |i| = 131.21 uC
oscillating voltage: flux = 0.8050 V s
OTHER DEVICES, CONSTANT VOLTAGE
R_off = 1600 ohm, rest unchanged: time = 0.0850 s, charge = 100.00 uC
D = 20 nm, mu = 3e-14 m^2/(V s), R_on = 250 ohm:
  simulated charge = 53.33 uC, formula = 53.33 uC
WINDOW 4x(1-x), FROM x = 0.01 TO 0.99
charge without window = 98.00 uC
charge with window, simulated = 229.76 uC
charge with window, formula = 229.76 uC
no test failed
```
